Question: How does the Fowler-Nordheim law for a tunnel oxide follow from WKB?

I am working through how a floating-gate memory cell is programmed by electrons that tunnel from silicon through SiO₂. The current density is given as

J = A F² exp(−B/F),
A = q³m/(8πh m_ox φ),
B = 8π√(2m_ox) φ^(3/2)/(3qh),

with the condition qF t_ox > φ. I can see that the exponential comes from a triangular barrier. Where does the factor F² come from, why do two different masses stand in A, and what does the condition on the oxide thickness do? I would like a derivation with every step, and one worked number for an assumed barrier of 3.15 eV and an assumed oxide mass of 0.42 free-electron masses.

Answer

The exponential is the transmission at the emitter's Fermi level. The factor F² comes from the electrons just below that level: both the energy range that contributes and the average supply of electrons in that range grow in proportion to F. The two masses belong to motion along the oxide and motion through it.

CONVENTIONS

q > 0 is the elementary charge, h is Planck's constant and ħ = h/(2π). The x axis points from the emitter into the oxide, which fills 0 < x < t_ox. F > 0 is the magnitude of the oxide field, directed so that it pushes electrons towards +x. J > 0 is the magnitude of the current density. Energies are counted from the bottom of the emitter's conduction band. The Fermi level lies at μ > 0, and φ is the height of the oxide conduction band edge at x = 0 above that Fermi level. Both μ and φ are energies.

PREMISES

(P1) The oxide holds no charge and the image force is left out, so the band edge in the oxide is a straight line.

(P2) The emitter is uniform up to x = 0 and has one parabolic valley with two spin states. Its energy is E = W + ħ²k∥²/(2m), where k∥ is the wave vector parallel to the interface and W is the energy of motion along x.

(P3) The emitter is degenerate and at zero temperature: states up to E = μ are filled and those above are empty. The collector states between 0 and μ are empty, so no electrons return at these energies.

(P4) The interface is smooth, so k∥ is conserved. In the oxide the mass is m_ox along x and m parallel to the interface.

(P5) The transmission is the WKB exponential with the factor in front of it set to 1.

(P6) The voltage across the oxide is large enough that qF t_ox ≥ φ + μ.

STEP 1. The barrier for one electron

By P1 the oxide band edge is

U(x) = μ + φ − qFx.

By P4 the parallel energy ħ²k∥²/(2m) has the same value in the emitter and in the oxide. It cancels from the energy balance, so W alone decides the motion along x. Write W = μ − ε, where ε runs from 0 to μ for the filled states. Then

U(x) − W = φ + ε − qFx.

This is a triangle of height φ + ε. It ends at the turning point

x₁ = (φ + ε)/(qF).

P6 gives x₁ ≤ t_ox for every ε up to μ, so each filled state meets a complete triangle inside the oxide.

STEP 2. The WKB exponential

Inside the barrier the Schrödinger equation for motion along x reads ψ″ = κ²ψ, with

κ(x) = √(2m_ox(φ + ε − qFx))/ħ.

Try ψ = exp(−∫κ dx), with the integral taken from 0 to x. Differentiating twice gives

ψ″ = (κ² − κ′)ψ.

The trial function therefore solves the equation to leading order where |κ′| is much smaller than κ². For the triangle,

|κ′|/κ² = ħqF/(2√(2m_ox) (φ + ε − qFx)^(3/2)).

At x = 0 and ε = 0 this equals 2F/(3B), with B as in the question. A small F/B thus justifies the exponential at the entrance. The ratio diverges at x₁. There the standard WKB connection formula for a linear turning point joins the decaying solution to the outgoing wave without changing the exponent.

The probability is the square of the amplitude, which doubles the exponent. With P5,

T = exp(−K),  K = 2∫κ dx from 0 to x₁.

STEP 3. The exponent in closed form

Substitute y = φ + ε − qFx, so that dx = −dy/(qF). The limits x = 0 and x = x₁ become y = φ + ε and y = 0:

K(ε) = (2√(2m_ox)/(ħqF)) ∫√y dy from 0 to φ + ε
     = (4√(2m_ox)/(3ħqF)) (φ + ε)^(3/2).

At the Fermi level ε = 0. Inserting ħ = h/(2π) gives

K(0) = 8π√(2m_ox) φ^(3/2)/(3qhF) = B/F.

This fixes B. It has the unit of a field and contains the mass for motion through the oxide.

STEP 4. How many electrons arrive

A volume element d³k holds 2d³k/(2π)³ states per unit volume, the 2 counting spin. An electron in such a state moves towards the oxide with velocity v = (1/ħ) dW/dk_x. Summing charge × velocity × transmission over the filled states with k_x > 0 gives

J = (2q/(2π)³) ∫ d²k∥ ∫ dk_x v T.

Since v dk_x = dW/ħ, the mass along x in the emitter drops out:

J = (2q/((2π)³ħ)) ∫ dW T(W) ∫ d²k∥.

At fixed W, the filled states obey ħ²k∥²/(2m) ≤ μ − W. They form a disc in the k∥ plane with area 2πm(μ − W)/ħ². Therefore

J = (qm/(2π²ħ³)) ∫ (μ − W) T(W) dW, W from 0 to μ.

With ε = μ − W this becomes

J = (qm/(2π²ħ³)) ∫ ε exp(−K(ε)) dε, ε from 0 to μ.   (1)

The factor ε is the supply. It vanishes at W = μ, because an electron with all its energy along x has none left for parallel motion and the disc shrinks to a point. The transmission favours small ε while the supply favours large ε, and the current comes from the compromise.

STEP 5. The energy range that contributes

Expand K about the Fermi level. The first derivative at ε = 0 defines an energy d through

1/d = K′(0) = 2√(2m_ox φ)/(ħqF),

so that

d = ħqF/(2√(2m_ox φ)).

This energy is proportional to F. Comparison with B gives d/φ = 2F/(3B). The second-order term of the expansion is ε²/(4φd), so

K(ε) = B/F + ε/d + ε²/(4φd) + …

Keep the linear term and let μ/d become large. With s = ε/d, the integral in (1) becomes

exp(−B/F) d² ∫ s exp(−s) ds from 0 to ∞ = d² exp(−B/F),

because the remaining integral equals 1.

The error of this step can be bounded. The function (φ + ε)^(3/2) has a positive second derivative and a negative third derivative. Hence K lies on or above its linear expansion and on or below its quadratic expansion:

B/F + ε/d ≤ K(ε) ≤ B/F + ε/d + ε²/(4φd).

The left inequality shows that the linear step cannot underestimate integral (1). For the other side, use exp(−u) ≥ 1 − u with u = ε²/(4φd). Two integrals are then needed:

∫ s exp(−s) ds from 0 to μ/d = 1 − (1 + μ/d) exp(−μ/d),
∫ s³ exp(−s) ds from 0 to ∞ = 6.

The quadratic term removes at most 6d/(4φ) = 3d/(2φ) = F/B from the scaled integral. Extending its range to infinity can only enlarge the amount subtracted, so the lower bound survives. If J_FN denotes the closed formula and J the integral (1), then

1 − F/B − (1 + μ/d) exp(−μ/d) ≤ J/J_FN ≤ 1.   (2)

The two requirements are now explicit: F must be small compared with B, and μ must be several times d. The second is what "degenerate emitter" has to mean here.

STEP 6. The prefactor

Putting the result of Step 5 into (1) gives

J_FN = (qm d²/(2π²ħ³)) exp(−B/F).

The square of d is

d² = ħ²q²F²/(8m_ox φ).

Hence

J_FN = q³mF²/(16π²ħ m_ox φ) × exp(−B/F).

Since 2πħ = h, the denominator 16π²ħ equals 8πh, and

J_FN = A F² exp(−B/F),  A = q³m/(8πh m_ox φ).   (3)

This is the law in the question. One factor d comes from the width of the contributing energy range and the other from the supply, which is itself proportional to ε. Together they give F².

Taking the logarithm gives ln(J_FN/F²) = ln A − B/F, a straight line in 1/F with slope −B. Differentiating ln J_FN with respect to ln F gives

d(ln J_FN)/d(ln F) = 2 + B/F.   (4)

The 2 is the contribution of the prefactor and B/F that of the barrier.

STEP 7. What the thickness condition does

Suppose that qF t_ox < φ. An electron at the Fermi level then reaches the collector before its barrier has fallen to zero, and the integral in Step 3 must stop at x = t_ox. The lower limit for y becomes φ − qF t_ox, so the exponent is

K = (4√(2m_ox)/(3ħqF)) [φ^(3/2) − (φ − qF t_ox)^(3/2)].

This depends on t_ox as well as on F, and it is smaller than B/F. The barrier is a trapezoid, and law (3) no longer follows.

When qF t_ox > φ, the triangle is complete at the Fermi level and t_ox disappears from the exponent there. The stronger condition P6 makes it complete for all filled states, which is what the bounds (2) use. At a given F, a thicker oxide then adds a region beyond x₁ where the electron is above the band edge. In this model that region does not alter J.

STEP 8. Which mass is the m in A?

P4 gave the oxide the same parallel mass m as the emitter. To see what this choice does, replace it by an oxide whose mass is m_ox in every direction, and keep the other premises. Conservation of k∥ still holds, but the parallel energy now changes at the interface. For total energy E = μ − η, the barrier along x is

φ + η + ħ²k∥²/(2m_ox) − qFx.

The sum η + ħ²k∥²/(2m_ox) takes the place of ε in K. To linear order the transmission is

exp(−B/F) exp(−η/d) exp(−ħ²k∥²/(2m_ox d)).

For fixed k∥, dW equals dE, so the current is again 2q/((2π)³ħ) times an integral over energy and k∥. The filled states obey ħ²k∥²/(2m) ≤ μ − η, so η/d runs up to μ/d, and at given η the exponent ħ²k∥²/(2m_ox d) runs up to (m/m_ox)(μ − η)/d. For μ and (m/m_ox)μ both much larger than d, both ranges can be extended to infinity. The energy integral gives d, and the integral over the k∥ plane gives 2πm_ox d/ħ². The product is

J = (q m_ox d²/(2π²ħ³)) exp(−B/F).

Compared with Step 6, m has been replaced by m_ox. The prefactor becomes q³/(8πhφ), while B is unchanged. So the ratio m/m_ox in A expresses a premise about parallel motion in the oxide. It does not follow from the triangular shape of the barrier.

NUMERICAL ILLUSTRATION

Take a model of electrons entering SiO₂ from Si, with an assumed barrier φ = 3.15 eV above the Fermi level and an assumed oxide mass m_ox = 0.42 m_e along x, where m_e is the free-electron mass. The parallel mass is assumed to be m = m_e, and the emitter has an assumed Fermi energy μ = 0.6 eV. A voltage of 8 V is applied across an oxide of thickness 8 nm.

The field is F = V_ox/t_ox = 10.0 MV/cm. The energy drop across the oxide, 8.00 eV, exceeds φ + μ = 3.75 eV, so P6 is met. An electron at the Fermi level leaves the barrier at x₁ = 3.15 nm.

The two constants of the law are

A = 1.17 × 10⁻⁶ A/V²,
B = 247 MV/cm.

The exponent is B/F = 24.7, and exp(−B/F) = 1.78 × 10⁻¹¹. The closed formula (3) gives

J_FN = 0.00208 A/cm².

For comparison, d = 0.0848 eV and μ/d = 7.07. The bounds (2) then require J/J_FN to lie between 0.953 and 1. Numerical integration of (1), with the full exponent K(ε), gives J = 0.00199 A/cm², a ratio of 0.958, which lies inside the bounds.

With the isotropic oxide mass of Step 8, the closed formula would give 8.73 × 10⁻⁴ A/cm² instead. By (4), a small relative change of the field changes J_FN by 26.7 times that relative amount. At fixed thickness the same factor applies to a small relative change of the voltage across the oxide.